# Why MP2 Has Larger Basis Set Superposition Error than Mean-Field Methods: a program that tests the result

```python
"""Basis set superposition error: mean-field energies against MP2.

Result under test: the lowering delta of a monomer energy by ghost functions
is bounded by the monomer's basis incompleteness eps; for the second-order
pair energy this is strict only at fixed phi. For Hartree-Fock and LDA eps
falls faster than a power of the number of oscillator s functions; for the
pair energy it falls about as X**-3 in the cardinal number X, because partial
waves of angular momentum l contribute -C*(l+1/2)**-4 with
C = 12 pi^2 Int phi^4 r^5 dr.

Model monomer: two electrons in the well KAPPA*r^2, repulsion 2/r12.
Rydberg atomic units: energies in Ry, lengths in bohr, kinetic energy -nabla^2.
phi is the doubly occupied orbital; a ghost set sits DISTANCE away.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize
from scipy.special import binom, eval_genlaguerre, factorial, poch, zeta
from pyscf import gto, dft
from pyscf.scf.hf import dot_eri_dm

KAPPA = 0.25
DISTANCE = 4.0
BOX = 9.0
L_MAX = 12
CARDINALS = (2, 3, 4, 5)
MICRO = 1e6
RY_EV = physical_constants["Rydberg constant times hc in eV"][0]


def power(first, last, n1, n2):
    """Effective power p if the error fell as n**-p from n1 to n2."""
    return np.log(first / last) / np.log(n2 / n1)


def lda_terms(rho):
    """Energy per electron and potential of Slater-VWN, in Ry."""
    exc, vxc = dft.libxc.eval_xc("lda,vwn", np.ascontiguousarray(rho),
                                 spin=0, deriv=1)[:2]
    return 2 * np.asarray(exc).ravel(), 2 * np.asarray(vxc[0]).ravel()


# ---------- radial grid: complete-basis partial waves ----------
def pair_sum(levels, exchange, occupied_level, l):
    gaps = 2 * occupied_level - levels[:, None] - levels[None, :]
    return (2 * l + 1) * np.sum(exchange**2 / gaps)


def radial_monomer(cells):
    """Finite-difference Hartree-Fock and second-order partial waves."""
    step = BOX / cells
    r = step * np.arange(1, cells)
    greater = np.maximum.outer(r, r)
    lesser = np.minimum.outer(r, r)
    off = -np.ones(len(r) - 1) / step**2
    orbital = r * np.exp(-r**2 / 4)
    orbital /= np.linalg.norm(orbital)
    coulomb = 2 * (1 / greater) @ orbital**2
    for _ in range(60):
        level, vector = eigh_tridiagonal(
            2 / step**2 + KAPPA * r**2 + coulomb, off,
            select="i", select_range=(0, 0))
        orbital = vector[:, 0]
        new = 2 * (1 / greater) @ orbital**2
        change = np.max(np.abs(new - coulomb))
        coulomb = 0.3 * coulomb + 0.7 * new
        if change < 1e-12:
            break
    assert change < 1e-9
    occupied = level[0]
    hf_energy = 2 * occupied - orbital**2 @ coulomb
    kinetic = np.diag(np.full(len(r), 2 / step**2))
    kinetic += np.diag(off, 1) + np.diag(off, -1)
    focks, exchanges, waves = [], [], []
    for l in range(L_MAX + 1):
        kernel = (lesser / greater)**l / greater
        exchange = 2 * np.outer(orbital, orbital) * kernel / (2 * l + 1)
        local = l * (l + 1) / r**2 + KAPPA * r**2 + 2 * coulomb
        fock = kinetic + np.diag(local) - exchange
        levels, vectors = eigh(fock)
        first = 1 if l == 0 else 0
        virtual = vectors[:, first:]
        waves.append(pair_sum(levels[first:],
                              virtual.T @ exchange @ virtual, occupied, l))
        if l < max(CARDINALS):
            focks.append(fock)
            exchanges.append(exchange)
    # phi^2 = u^2/(4 pi r^2), and orbital^2 = step*u^2 on the grid
    density = orbital**2 / (step * 4 * np.pi * r**2)
    constant = 12 * np.pi**2 * step * np.sum(density**2 * r**5)
    return dict(r=r, step=step, core=kinetic + np.diag(KAPPA * r**2),
                focks=focks, exchanges=exchanges, occupied=occupied,
                waves=np.array(waves), hf=hf_energy, constant=constant)


coarse = radial_monomer(280)
fine = radial_monomer(560)


def extrapolate(key):
    """Remove the leading step^2 error of the grid."""
    return (4 * fine[key] - coarse[key]) / 3


waves = extrapolate("waves")
hf_grid = extrapolate("hf")
cusp_constant = extrapolate("constant")
lam = np.arange(L_MAX + 1) + 0.5
scaled = -waves * lam**4
i, j = L_MAX - 2, L_MAX
slope = (scaled[i] - scaled[j]) / (lam[i]**-2 - lam[j]**-2)
constant_from_waves = scaled[j] - slope * lam[j]**-2
assert abs(constant_from_waves / cusp_constant - 1) < 0.02
far_tail = (constant_from_waves * zeta(4, L_MAX + 1.5)
            + slope * zeta(6, L_MAX + 1.5))
pair_limit = waves.sum() - far_tail
L_CUT = 8
tail = -waves[L_CUT + 1:].sum() + far_tail
tail_law = cusp_constant / (3 * (L_CUT + 1)**3)
assert abs(tail / tail_law - 1) < 0.10


# ---------- mean-field convergence with the number of s functions ----------
# Oscillator s functions are Gaussians times even powers of r: the span of
# s Gaussians whose exponents merge. Their levels in the well are 2k+3/2 Ry.
# The grid continues the coarse one to 22 bohr, beyond all functions used.
FULL = 40
STEP = coarse["step"]
WIDE_R = STEP * np.arange(1, 690)
INVERSE = 1 / np.maximum.outer(WIDE_R, WIDE_R)
oscillators = np.stack([WIDE_R * eval_genlaguerre(k, 0.5, WIDE_R**2 / 2)
                        * np.exp(-WIDE_R**2 / 4) for k in range(FULL)],
                       axis=1)
oscillators /= np.linalg.norm(oscillators, axis=0)
assert np.allclose(oscillators.T @ oscillators, np.eye(FULL), atol=1e-9)

# First-order coupling of the ground state to level k by the repulsion.
ground = oscillators[:, 0]
bare = oscillators.T @ (2 * (INVERSE @ ground**2) * ground)
for k in range(1, 9):
    law = (2 / np.sqrt(np.pi) * binom(2 * k, k) / 8**k
           * np.sqrt(factorial(k) / poch(1.5, k)))
    assert abs(bare[k] / law - 1) < 0.01, (k, bare[k], law)


def oscillator_mean_field(count, functional):
    """Self-consistent energy, potential and orbital coefficients."""
    span = oscillators[:, :count]
    levels = 2 * np.arange(count) + 1.5
    potential = np.zeros(len(WIDE_R))
    for cycle in range(120):
        _, c = eigh(np.diag(levels) + span.T @ (span * potential[:, None]))
        c = c[:, 0]
        square = (span @ c)**2
        coulomb = 2 * INVERSE @ square
        if functional == "HF":
            new = coulomb
            energy = 2 * levels @ c**2 + square @ coulomb
        else:
            exc, vxc = lda_terms(2 * square / (STEP * 4 * np.pi * WIDE_R**2))
            new = 2 * coulomb + vxc
            energy = 2 * levels @ c**2 + 2 * square @ (coulomb + exc)
        potential = new if cycle == 0 else 0.3 * potential + 0.7 * new
    return energy, potential, c


LADDER = (3, 6, 12, 24)
shares, ladder_powers, direct_errors = {}, {}, {}
for name in ("HF", "LDA"):
    full_energy, full_potential, c = oscillator_mean_field(FULL, name)
    excited = 2 * 2 * np.arange(FULL) * c**2  # two electrons, 2k Ry each
    shares[name] = [excited[n:].sum() for n in LADDER]
    direct_errors[name] = oscillator_mean_field(6, name)[0] - full_energy
    # the share outside n functions measures the true energy error
    ratio = direct_errors[name] / shares[name][1]
    assert 0.3 < ratio < 2, (name, ratio)
    p = [power(shares[name][m], shares[name][m + 1], LADDER[m], LADDER[m + 1])
         for m in range(3)]
    ladder_powers[name] = p
    # an algebraic law would keep the effective power constant
    assert p[2] > max(p[0], p[1]) + 1, (name, p, shares[name])
lda_grid = full_energy
lda_operator = coarse["core"] + np.diag(full_potential[:len(coarse["r"])])
lda_level = eigh(lda_operator, eigvals_only=True, subset_by_index=[0, 0])[0]


# ---------- balanced Gaussian sets ----------
def orthonormal_gaussians(grid, l, exponents):
    r = grid["r"][:, None]
    basis = r**(l + 1) * np.exp(-r**2 * np.asarray(exponents)[None, :])
    return np.linalg.qr(basis / np.linalg.norm(basis, axis=0))[0]


def gaussian_pair(grid, l, exponents):
    """Second-order energy of one l in a small Gaussian set."""
    basis = orthonormal_gaussians(grid, l, exponents)
    levels, c = eigh(basis.T @ grid["focks"][l] @ basis)
    first = 1 if l == 0 else 0
    virtual = basis @ c[:, first:]
    exchange = virtual.T @ grid["exchanges"][l] @ virtual
    return pair_sum(levels[first:], exchange, grid["occupied"], l)


def occupied_levels(exponents):
    """Sum of the lowest HF and LDA levels in a set of s Gaussians."""
    basis = orthonormal_gaussians(coarse, 0, exponents)
    return sum(eigh(basis.T @ operator @ basis, eigvals_only=True)[0]
               for operator in (coarse["focks"][0], lda_operator))


def choose_exponents(l, count):
    """Even-tempered scan: s for the occupied orbital, others for the pair."""
    ratios = (1.5, 1.75, 2.0, 2.5, 3.0)
    if l == 0:
        ratios = (1.2, 1.25, 1.3, 1.4) + ratios
    best = (np.inf, None, None)
    for ratio in (ratios if count > 1 else (1.5,)):
        for start in np.geomspace(0.05, 1.5, 40):
            trial = start * ratio**np.arange(count)
            value = (occupied_levels(trial) if l == 0
                     else gaussian_pair(coarse, l, trial))
            if value < best[0]:
                best = (value, start, ratio)
    # a subspace can never lie below the full space of the same grid
    full = coarse["occupied"] + lda_level if l == 0 else coarse["waves"][l]
    assert best[0] >= full - 1e-9
    return best[1], best[2]


tempered = {}
for l in range(max(CARDINALS)):
    for count in range(2 if l == 0 else 1, max(CARDINALS) - l + 1):
        tempered[l, count] = choose_exponents(l, count)


def exponents_of(l, count):
    start, ratio = tempered[l, count]
    return start * ratio**np.arange(count)


def shells(l, exponents):
    return [[l, [float(a), 1.0]] for a in exponents]


def cardinal_set(x):
    return [s for l in range(x) for s in shells(l, exponents_of(l, x - l))]


# ---------- three-dimensional Gaussian calculation ----------
def quadrature():
    x, wx = np.polynomial.legendre.leggauss(40)
    radius, wr = BOX * (x + 1) / 2, BOX * wx / 2
    cosine, wc = np.polynomial.legendre.leggauss(20)
    angle = 2 * np.pi * np.arange(10) / 10
    rr, cc, aa = np.meshgrid(radius, cosine, angle, indexing="ij")
    sine = np.sqrt(1 - cc**2)
    points = np.stack([rr * sine * np.cos(aa), rr * sine * np.sin(aa),
                       rr * cc], axis=-1).reshape(-1, 3)
    weights = (wr * radius**2)[:, None, None] * wc[None, :, None]
    weights = weights * np.full(10, 2 * np.pi / 10)[None, None, :]
    return np.ascontiguousarray(points), weights.ravel()


POINTS, WEIGHTS = quadrature()


def energies(own, ghost=None):
    """HF, LDA and second-order pair energy of the monomer at the origin.

    The atom labels only carry basis functions: no nuclear charge enters.
    """
    atoms, basis = [["H1", (0.0, 0.0, 0.0)]], {"H1": own}
    if ghost is not None:
        atoms.append(["H2", (0.0, 0.0, DISTANCE)])
        basis["H2"] = ghost
    mol = gto.M(atom=atoms, basis=basis, unit="Bohr",
                charge=len(atoms) - 2, verbose=0)
    core = 2 * mol.intor("int1e_kin") + KAPPA * mol.intor("int1e_r2")
    repulsion = mol.intor("int2e", aosym="s8")
    repulsion *= 2
    s, v = eigh(mol.intor("int1e_ovlp"))
    keep = s > 1e-11
    orth = v[:, keep] / np.sqrt(s[keep])
    ao = mol.eval_gto("GTOval_sph", POINTS)

    def coulomb_of(orbital):
        return dot_eri_dm(repulsion, np.outer(orbital, orbital), hermi=1,
                          with_j=True, with_k=False)[0]

    def hf_field(orbital):
        coulomb = coulomb_of(orbital)
        return coulomb, orbital @ (2 * core + coulomb) @ orbital

    def lda_field(orbital):
        coulomb = coulomb_of(orbital)
        rho = 2 * (ao @ orbital)**2
        exc, vxc = lda_terms(rho)
        matrix = ao.T @ (ao * (WEIGHTS * vxc)[:, None])
        total = orbital @ (2 * core + 2 * coulomb) @ orbital
        return 2 * coulomb + matrix, total + np.sum(WEIGHTS * rho * exc)

    def relax(field):
        mean, previous = None, np.inf
        for _ in range(50):
            operator = core if mean is None else core + mean
            _, c = eigh(orth.T @ operator @ orth, subset_by_index=[0, 0])
            orbital = orth @ c[:, 0]
            new, total = field(orbital)
            mean = new if mean is None else 0.3 * mean + 0.7 * new
            change = abs(total - previous)
            if change < 1e-12:
                break
            previous = total
        assert change < 1e-8
        return total, orbital

    lda, _ = relax(lda_field)
    hf, orbital = relax(hf_field)
    coulomb, exchange = dot_eri_dm(repulsion, np.outer(orbital, orbital),
                                   hermi=1)
    levels, c = eigh(orth.T @ (core + 2 * coulomb - exchange) @ orth)
    virtual = orth @ c[:, 1:]
    pair = pair_sum(levels[1:], virtual.T @ exchange @ virtual, levels[0], 0)
    return np.array([hf, lda, pair])


# The occupied orbital is s-type, so a dense s set gives the mean-field limits.
dense_s = energies(shells(0, 0.1 * 1.3**np.arange(10)))
limits = np.array([dense_s[0], dense_s[1], pair_limit])
assert abs(dense_s[0] - hf_grid) < 1e-5
assert abs(dense_s[1] - lda_grid) < 1e-3  # step^2 error of the radial grid

sets = {x: cardinal_set(x) for x in CARDINALS}
alone = {x: energies(sets[x]) for x in CARDINALS}
ghosted = {x: energies(sets[x], sets[x]) for x in CARDINALS}
eps = {x: alone[x] - limits for x in CARDINALS}
delta = {x: alone[x] - ghosted[x] for x in CARDINALS}

# Same pair energy by two roads: radial channels and 3D integrals.
pair_channels = sum(gaussian_pair(fine, l, exponents_of(l, 5 - l))
                    for l in range(5))
assert abs(pair_channels - alone[5][2]) < 2e-4  # grid step error

ROUND = 1e-7  # tolerance of the inequalities below, Ry; not the noise level
for x in CARDINALS:
    assert np.all(delta[x] > -ROUND), (x, delta[x])
    assert np.all(delta[x] < eps[x] + ROUND), (x, delta[x], eps[x])
    assert delta[x][2] > 5 * max(delta[x][0], delta[x][1]), (x, delta[x])

# Errors below 1e-9 Ry are round-off; the floor can only lower the power.
set_powers = [power(eps[2][k], max(eps[5][k], 1e-9), 2, 5) for k in range(3)]
power_pair = power(eps[3][2], eps[5][2], 3, 5)
assert abs(power_pair - 3) < 1.0, power_pair
assert min(set_powers[:2]) > set_powers[2], (set_powers, eps)
assert delta[5][2] < delta[2][2]

# Fixed ghost set, growing own set: the error must follow the own set.
only_s = shells(0, exponents_of(0, 3))
s_alone = energies(only_s)
assert abs(s_alone[0] - alone[3][0]) < 1e-8  # p and d do nothing for HF
control = [(s_alone - energies(only_s, sets[3]))[2], delta[3][2],
           (alone[5] - energies(sets[5], sets[3]))[2]]
assert control[0] > control[1] > control[2] > 0, control


# ---------- nuclear cusp: one electron at a unit point charge ----------
def point_charge_error(count):
    def lowest(parameters):
        start, ratio = np.exp(parameters)
        if not (1.3 < ratio < 30 and 1e-3 < start < 10):
            return 0.0
        a = start * ratio**np.arange(count)
        total = np.add.outer(a, a)
        overlap = (np.pi / total)**1.5
        matrix = 6 * np.outer(a, a) / total * overlap - 4 * np.pi / total
        norm = np.sqrt(np.outer(np.diag(overlap), np.diag(overlap)))
        return eigh(matrix / norm, overlap / norm, eigvals_only=True)[0]
    result = minimize(lowest, np.log([0.1, 3.0]), method="Nelder-Mead",
                      options=dict(xatol=1e-7, fatol=1e-13, maxiter=800))
    return 1 + result.fun  # exact level is -1 Ry


nuclear = {n: point_charge_error(n) for n in (2, 4, 8)}
power_low = power(nuclear[2], nuclear[4], 2, 4)
power_high = power(nuclear[4], nuclear[8], 4, 8)
rate_low = (nuclear[4] / nuclear[2])**(1 / 2)
rate_high = (nuclear[8] / nuclear[4])**(1 / 4)
assert power_high > power_low + 1, nuclear   # faster than a fixed power
assert rate_low < rate_high < 1, nuclear     # slower than an exponential

# ---------- output ----------
print(f"well constant {KAPPA} Ry/bohr^2, ghost distance {DISTANCE} bohr")
print("even-tempered sets: count:smallest exponent (bohr^-2)/ratio")
for l in range(5):
    print(f" l={l} " + "  ".join(
        f"{n}:{tempered[l, n][0]:.4f}/{tempered[l, n][1]:.2f}"
        for n in range(1, 6) if (l, n) in tempered))
print(f"HF limit, Gaussians {limits[0]:.6f} Ry; grid {hf_grid:.6f} Ry")
print(f"LDA limit {limits[1]:.6f} Ry")
print(f"second-order limit {pair_limit:.6f} Ry")
for l in (0, 1, 2, 3, 4, 8, 12):
    print(f"partial wave l={l}: {waves[l] * MICRO:.2f} microRy")
print(f"C from integral {cusp_constant:.5f} Ry")
print(f"C from partial waves {constant_from_waves:.5f} Ry")
print(f"tail beyond l={L_CUT}: {tail * MICRO:.1f} microRy")
print(f"tail by C/(3(L+1)^3): {tail_law * MICRO:.1f} microRy")
print("W_n = energy share outside n oscillator s functions, n=3, 6, 12, 24")
for name in ("HF", "LDA"):
    print(f" {name} W_n in Ry: "
          + ", ".join(f"{w:.2e}" for w in shares[name]))
    print(f" {name} effective powers: "
          + ", ".join(f"{p:.1f}" for p in ladder_powers[name])
          + f"; energy error at n=6: {direct_errors[name]:.2e} Ry")
print("eps = incompleteness, delta = ghost lowering, in microRy")
for k, name in enumerate(("HF", "LDA", "2nd order")):
    for x in CARDINALS:
        print(f"{name} X={x}: eps {eps[x][k] * MICRO:.3f}, "
              f"delta {delta[x][k] * MICRO:.3f}")
print("2nd order delta/eps, X=2 to 5: "
      + ", ".join(f"{delta[x][2] / eps[x][2]:.3f}" for x in CARDINALS))
for x in (2, 3):
    mp2 = delta[x][0] + delta[x][2]
    print(f"X={x}: delta MP2 total {mp2 * MICRO:.1f} microRy "
          f"= {mp2 * RY_EV * 1000:.2f} meV")
print(f"effective power of eps, 2nd order, X=3 to 5: {power_pair:.2f}")
print("effective power, X=2 to 5: HF {:.2f}, LDA {:.2f}, 2nd order {:.2f}"
      .format(*set_powers))
print("2nd-order delta with the ghost set fixed at X=3, microRy:")
print(f" own set 3s {control[0] * MICRO:.1f}, X=3 {control[1] * MICRO:.1f},"
      f" X=5 {control[2] * MICRO:.1f}")
print("point charge, error with n=2, 4, 8 Gaussians, microRy: "
      + ", ".join(f"{nuclear[n] * MICRO:.2f}" for n in (2, 4, 8)))
print(f" effective powers {power_low:.2f}, {power_high:.2f}")
print(f" error factor per function {rate_low:.3f}, {rate_high:.3f}")
print("OK")
```

It prints:

```
well constant 0.25 Ry/bohr^2, ghost distance 4.0 bohr
even-tempered sets: count:smallest exponent (bohr^-2)/ratio
 l=0 2:0.2403/1.40  3:0.2403/1.30  4:0.1850/1.30  5:0.2403/1.30
 l=1 1:0.3406/1.50  2:0.3121/2.50  3:0.2861/2.00  4:0.2861/1.75
 l=2 1:0.4424/1.50  2:0.4055/2.00  3:0.3716/2.00
 l=3 1:0.5747/1.50  2:0.4827/2.00
 l=4 1:0.7466/1.50
HF limit, Gaussians 4.076878 Ry; grid 4.076878 Ry
LDA limit 4.052459 Ry
second-order limit -0.063068 Ry
partial wave l=0: -6180.34 microRy
partial wave l=1: -43898.85 microRy
partial wave l=2: -8254.42 microRy
partial wave l=3: -2540.43 microRy
partial wave l=4: -1013.39 microRy
partial wave l=8: -89.22 microRy
partial wave l=12: -19.60 microRy
C from integral 0.49071 Ry
C from partial waves 0.49001 Ry
tail beyond l=8: 216.8 microRy
tail by C/(3(L+1)^3): 224.4 microRy
W_n = energy share outside n oscillator s functions, n=3, 6, 12, 24
 HF W_n in Ry: 3.03e-05, 3.58e-09, 3.90e-12, 2.30e-18
 HF effective powers: 13.0, 9.8, 20.7; energy error at n=6: 3.58e-09 Ry
 LDA W_n in Ry: 1.35e-04, 6.10e-08, 4.37e-11, 6.74e-17
 LDA effective powers: 11.1, 10.4, 19.3; energy error at n=6: 5.97e-08 Ry
eps = incompleteness, delta = ghost lowering, in microRy
HF X=2: eps 30.620, delta 2.008
HF X=3: eps 0.018, delta 0.000
HF X=4: eps 0.021, delta 0.001
HF X=5: eps 0.011, delta 0.001
LDA X=2: eps 41.902, delta 1.488
LDA X=3: eps 0.380, delta 0.010
LDA X=4: eps 0.321, delta 0.003
LDA X=5: eps 0.005, delta 0.000
2nd order X=2: eps 16523.436, delta 102.876
2nd order X=3: eps 6585.785, delta 79.073
2nd order X=4: eps 3306.836, delta 53.761
2nd order X=5: eps 1769.381, delta 34.630
2nd order delta/eps, X=2 to 5: 0.006, 0.012, 0.016, 0.020
X=2: delta MP2 total 104.9 microRy = 1.43 meV
X=3: delta MP2 total 79.1 microRy = 1.08 meV
effective power of eps, 2nd order, X=3 to 5: 2.57
effective power, X=2 to 5: HF 8.68, LDA 9.84, 2nd order 2.44
2nd-order delta with the ghost set fixed at X=3, microRy:
 own set 3s 1362.1, X=3 79.1, X=5 8.2
point charge, error with n=2, 4, 8 Gaussians, microRy: 28374.57, 2496.21, 51.41
 effective powers 3.51, 5.60
 error factor per function 0.297, 0.379
OK
```
